# How an activation-energy error changes an extrapolated electromigration lifetime

## Problem

An aluminium line in oxide is tested at 300 °C with a current density of 2 MA/cm². Its median lifetime is 10 h. The line is to be used at 105 °C and 0.5 MA/cm², where it should last 10 years. Failure is by growth of a void, for which the lifetime is inversely proportional to the current density. The activation energy is taken to be $E_a=0.7$ eV.

By what factor does the predicted lifetime at 105 °C change if the activation energy put into the prediction is 0.1 eV too high? Can such an error change the verdict on the 10-year target?

## A tempting solution

At fixed current density the lifetime follows the Arrhenius form

$$t=C\,e^{E_a/kT},$$

where $T$ is the absolute temperature and $k=8.617\times10^{-5}$ eV/K. The temperature of use is $T_u=378.15$ K. Replacing $E_a$ by $E_a+\delta$, with $\delta=0.1$ eV, multiplies the lifetime by

$$e^{\delta/kT_u}=\exp\left(\frac{0.1}{8.617\times10^{-5}\times378.15}\right)=e^{3.07}\approx 21.5 .$$

The prediction would therefore be wrong by a factor of more than twenty.

## Where it fails

The exponential is evaluated correctly. The fault is that $C$ was kept fixed while $E_a$ was changed. Apply the same step at the test temperature, $T_s=573.15$ K. There the lifetime would be multiplied by

$$e^{\delta/kT_s}\approx 7.57 ,$$

so the formula would now give about 76 h at 300 °C, where 10 h was measured.

The constant $C$ is not known independently. It is found from the measured lifetime $t_s$ through $C=t_s\,e^{-E_a/kT_s}$, and so it depends on the activation energy that is assumed. If $E_a$ is raised, $C$ must fall by the factor 7.57 to keep the 10 h in place. What stays fixed is the measured lifetime.

## Right solution

**The lifetime law.** A simple hopping model shows what $C$ contains. An atom makes jumps of length $a$ over a barrier $E_a$, with attempt frequency $\nu$. The electron wind pushes it with the force $F=Z^*e\rho j$, where $Z^*$ is the magnitude of the effective charge number, $\rho$ the resistivity and $j$ the current density. Halfway along the jump the force has done the work $Fa/2$. The barrier is therefore lowered by this amount for jumps along the force and raised by it for jumps against the force. The net drift velocity is the jump length times the difference of the two rates:

$$v=a\nu\left[e^{-(E_a-Fa/2)/kT}-e^{-(E_a+Fa/2)/kT}\right]
=2a\nu\,e^{-E_a/kT}\sinh\frac{Fa}{2kT}.$$

With $Z^*=4$, $a=0.286$ nm and $\rho=5.72$ µΩ cm, the ratio $Fa/kT$ under test conditions is only $2.65\times10^{-5}$. Hence $\sinh x\approx x$ is an excellent approximation, and

$$v=a\nu\,e^{-E_a/kT}\,\frac{Fa}{kT}=\frac{DF}{kT},\qquad D=a^2\nu\,e^{-E_a/kT}.$$

The line fails when the void reaches a critical length $L$, after the time

$$t=\frac{L}{v}=\frac{L\,kT}{a^2\nu\,Z^*e\rho\,j}\;e^{E_a/kT}.$$

This confirms $t\propto1/j$ for void growth. It also shows that $C$ varies weakly with temperature, through $T/(Z^*\rho)$. In a real line only some of the atoms, such as those in grain boundaries, are mobile. If their fraction does not depend on temperature, it is one more constant factor in $t$.

**Extrapolation from the measured point.** Write the lifetime for use ($u$) and for test ($s$) and divide. The quantities $L$, $a$ and $\nu$ cancel. If $Z^*$ is taken to be independent of temperature, it cancels too, which leaves

$$\frac{t_u}{t_s}=\frac{j_s}{j_u}\;P\;e^{\beta E_a},\qquad
P=\frac{T_u\,\rho_s}{T_s\,\rho_u},\qquad
\beta=\frac1k\left(\frac1{T_u}-\frac1{T_s}\right).$$

**The error factor.** Now replace $E_a$ by $E_a+\delta$, holding $t_s$, both temperatures and both current densities fixed. The ratio of the new prediction to the old one is

$$R=\frac{t_s\,(j_s/j_u)\,P\,e^{\beta(E_a+\delta)}}{t_s\,(j_s/j_u)\,P\,e^{\beta E_a}}=e^{\beta\delta}.$$

The measured lifetime, the current factor, the prefactor $P$ and $E_a$ itself all drop out. The numbers are

$$\frac1{T_u}-\frac1{T_s}=(2.6445-1.7447)\times10^{-3}=8.997\times10^{-4}\ \mathrm{K^{-1}},$$

$$\beta=\frac{8.997\times10^{-4}}{8.617\times10^{-5}}=10.44\ \mathrm{eV^{-1}},\qquad
R=e^{10.44\times0.1}=e^{1.044}\approx 2.84 .$$

An activation energy that is 0.1 eV too high makes the predicted lifetime about 2.8 times too long. One that is 0.1 eV too low multiplies it by $1/R\approx0.35$.

The tempting solution is related to this one by

$$R=\frac{e^{\delta/kT_u}}{e^{\delta/kT_s}}=\frac{21.52}{7.57}\approx2.84 .$$

**Limits.** If $T_s\to T_u$, then $\beta\to0$ and $R\to1$: without extrapolation, the activation energy does not matter. If $T_s\to\infty$ in the formula, $R\to e^{\delta/kT_u}$, which is the tempting answer. Keeping $C$ fixed thus amounts to anchoring the line at infinite temperature instead of at 300 °C.

The exponential should not be replaced by its first-order form. That would give $1+\beta\delta\approx2.04$, well below 2.84, because $\beta\delta$ is not small. The error that doubles the prediction is $\ln2/\beta\approx0.066$ eV.

## The verdict on the target

First set $P=1$. The current factor is $2/0.5=4$, and for $E_a=0.7$ eV the thermal factor $e^{\beta E_a}$ is 1493. With 8766 h in a year,

$$t_u=\frac{10\ \mathrm{h}\times4\times1493}{8766\ \mathrm{h/year}}\approx6.8\ \text{years}.$$

The line misses the target. With 0.8 eV the thermal factor is 4241 and the prediction becomes 19.4 years, so the same line appears to pass comfortably. With 0.6 eV the factor is 526 and the prediction is 2.4 years. The error does change the verdict. An error of $\ln(10/6.81)/\beta\approx0.04$ eV is already enough to reach the target.

## How an error of 0.1 eV can arise

**Scatter in the lifetimes.** Suppose $E_a$ is found from lifetimes at 250 °C (523.15 K) and 300 °C at the same current density. Neglecting the weak prefactor,

$$E_a=\frac{k\,\ln(t_{250}/t_{300})}{1/T_{250}-1/T_{300}} .$$

Solving for the logarithm shows that an error $\delta$ in $E_a$ corresponds to an error in the lifetime ratio by the factor

$$\exp\left[\frac{\delta}{k}\left(\frac1{T_{250}}-\frac1{T_{300}}\right)\right]\approx1.21 .$$

If the 300 °C value is right and the 250 °C value is 21 percent too long, the prediction for 105 °C is 2.84 times too long. The interval in $1/T$ from 300 to 105 °C is 5.4 times the interval from 300 to 250 °C, and the logarithm of the error grows in that proportion.

If instead the 300 °C value is too short by the factor 1.21, $E_a$ is again 0.1 eV too high, but the anchor is now too low as well. The prediction is then too long by $2.84/1.21\approx2.3$. The factor $R$ describes the error in the energy alone.

**A second diffusion path.** Suppose that at 300 °C a share $f$ of the drift runs through the lattice, with energy $E_2=1.4$ eV, and the rest along grain boundaries with $E_a=0.7$ eV. The drift rates add, so with $y=1/kT-1/kT_s$ and the weak prefactor again neglected,

$$\frac{t_s}{t}=(1-f)\,e^{-E_ay}+f\,e^{-E_2y}.$$

The apparent activation energy is the slope of $\ln t$ against $y$. At $y=0$ the right-hand side equals 1, so the slope is minus its derivative:

$$\left.\frac{d\ln t}{dy}\right|_{y=0}=(1-f)E_a+fE_2=E_a+f(E_2-E_a).$$

This exceeds $E_a$ by 0.1 eV if $f=0.1/0.7\approx14$ percent, a share chosen for illustration. It would be smaller in a fine-grained line, where the boundaries carry more of the drift. The excess of 0.1 eV also belongs to the slope at 300 °C itself. A fit to lifetimes at 250 and 300 °C would show only about 0.06 eV, because the lattice share falls on cooling. At 105 °C the lattice path has almost died out in this model, and the local slope is back at 0.700 eV. Extrapolating with the apparent 0.8 eV gives a lifetime 2.4 times too long. This is less than 2.84 because the measured 10 h already includes the lattice drift. Its loss on cooling lengthens the true lifetime by $1/(1-f)\approx1.17$, and $2.84/1.17\approx2.4$.

## The model beside a real line

The material values are rough typical ones for aluminium. A test at 300 °C is hot for this metal, which makes the extrapolation long and a change of diffusion path more of a concern. Three effects left out of the 6.8 years can be sized for this line.

- **Prefactor.** With $\rho_s=5.72$ and $\rho_u=3.62$ µΩ cm and a constant $Z^*$, $P\approx1.04$. The fall in $T$ and the fall in $\rho$ then nearly compensate. A constant $Z^*$ is an assumption. In a simple picture of a pure electron wind, the force at fixed $j$ does not depend on $\rho$, so that $Z^*\propto1/\rho$. The prefactor is then $T_u/T_s\approx0.66$, which shortens the predicted lifetime.
- **Joule heating.** A line of height $h=500$ nm produces the power $j^2\rho h$ per unit area. If this flows straight down through oxide of thickness $d=1000$ nm and conductivity $\kappa=1.4$ W/(m K) to a base at the oven temperature, the line is warmer by $\Delta T=j^2\rho hd/\kappa$. This is about 8 K in the test and 0.3 K in use. Heat also spreads sideways, so these are upper estimates. For a line embedded in oxide and no wider than the oxide below it is thick, the heating is several times smaller. With the full 8 K and 0.3 K the lifetime in use is 1.20 times longer, and $R$ becomes 2.9.
- **Back stress.** Atoms pile up at one end of the line and push back. For a stress difference $\Delta\sigma=200$ MPa over a length $\ell=500$ µm, the opposing force is $\Omega\Delta\sigma/\ell$, with atomic volume $\Omega=0.0166$ nm³. It cancels the wind at $j_c=\Omega\Delta\sigma/(Z^*e\rho\ell)$, which is 0.029 MA/cm² in use and 0.018 MA/cm² in the test. If this stress gradient were present from the start, $t$ would be proportional to $1/(j-j_c)$, and the lifetime in use would grow by the factor $(1-0.018/2)/(1-0.029/0.5)\approx1.05$. In a long line the stress needs time to spread from the far end to the void, so this is an upper estimate.

Taken as independent, and with the upper estimates above and a constant $Z^*$, the three corrections multiply the prediction by about 1.3 and give roughly 9 years, still short of the target. With less heating, less back stress or $Z^*\propto1/\rho$ the result is lower. A larger change comes from the failure mechanism. If forming the void, rather than growing it, takes most of the time, the current exponent is closer to 2. With an exponent of 2 the current factor is 16 instead of 4, which by itself would raise the 6.8 years to 27 years. This is not an upper limit, because the temperature prefactor and the stress needed to form a void also enter in that case. The factor $R$ is unaffected, provided the same exponent and the same activation energy hold at both temperatures.

Alloying elements, voids driven by thermal stress and the statistical spread of failure times are left out. The spread matters for design, because a median of 10 years means that half of the lines fail sooner. The values used here are collected in the numerical output below.

## Numbers as computed

```
Boltzmann constant: 8.617333e-05 eV/K
stress temperature: 573.15 K
use temperature: 378.15 K
1/Tu: 2.644453e-03 1/K
1/Ts: 1.744744e-03 1/K
1/Tu - 1/Ts: 8.9971e-04 1/K
beta = (1/Tu - 1/Ts)/k: 10.441 1/eV
energy error delta: 0.1 eV
ln R: 1.0441
error factor R: 2.841
1/R for negative error: 0.352
fixed-C error at use: 21.52
fixed-C error at stress: 7.57
energy error that doubles lifetime: 0.0664 eV
measured lifetime at stress: 10 h
stress current density: 2.0 MA/cm2
use current density: 0.5 MA/cm2
current factor: 4.0
hours per year: 8766 h
Ea 0.6 eV: thermal factor 526, life 2.40 years
Ea 0.7 eV: thermal factor 1493, life 6.81 years
Ea 0.8 eV: thermal factor 4241, life 19.35 years
target life: 10 years
effective charge number: 4
hop distance: 0.286 nm
resistivity at stress: 5.72 uohm cm
resistivity at use: 3.62 uohm cm
wind energy per hop / kT at stress: 2.65e-05
current exponent from hopping: 1.0000
neglected prefactor on use life: 1.044
250/300 C lifetime-ratio error for delta: 1.214
lever (log error at use / log ratio error): 5.40
lattice path energy: 1.4 eV
lattice share at 300 C giving delta: 14.3 %
apparent energy at 300 C: 0.800 eV
local energy at 105 C: 0.7001 eV
two-path overestimate of use life: 2.44
line height: 500 nm
oxide thickness: 1000 nm
oxide heat conductivity: 1.4 W/(m K)
Joule heating at stress: 8.18 K
Joule heating at use: 0.32 K
heating: factor on use life: 1.198
error factor R with heating: 2.915
atomic volume: 0.0166 nm3
line length: 500 um
back-stress difference: 200 MPa
threshold current density at use: 0.0286 MA/cm2
threshold at stress: 0.0181 MA/cm2
back stress: factor on use life: 1.051
```
